# Recoverable energy and efficiency of an ideal antiferroelectric double loop

## Problem

An antiferroelectric film has an ideal square double hysteresis loop. Its forward switching field is 30 MV/m, its backward switching field is 20 MV/m, and its switching polarization is 0.4 C/m². The field is raised from zero until the film has switched, and is then lowered to zero again. Find the recoverable energy per unit volume and the efficiency of this charge and discharge.

The loop is defined as follows for positive field. The film starts with polarization $P=0$.

- While the field $E$ rises, $P$ stays at zero until $E$ reaches the forward field $E_F$. There $P$ jumps to $P_s$.
- While the field falls, $P$ stays at $P_s$ until $E$ reaches the backward field $E_A$, with $0<E_A<E_F$. There $P$ drops to zero.

For negative field the same happens with the signs of $E$ and $P$ reversed. One excursion of the field from zero to a peak $E_p$ and back is called a lobe.

## Hints

**Hint 1.** Begin with the electrical power $VI$ at the terminals of the film. Express the voltage through the field and the current through the change of surface charge, then divide by the volume.

**Hint 2.** Energy passes through the terminals when charge moves. Find the parts of the loop on which $P$ changes, and read off the field at which it does so.

**Hint 3.** Treat the rising and the falling field separately. One gives the energy put in, the other the energy returned. Ask what the area enclosed by the lobe stands for.

**Hint 4.** Convert the data to MV/cm and µC/cm². Work out what the product of these two units is.

## Solution

### Work per unit volume

Let the film have thickness $d$ and electrode area $A$, with a uniform field. The voltage is $V=Ed$. The charge on the electrode is $Q=AD$, where $D$ is the electric displacement, so the charging current is $I=A\,dD/dt$. In a time $dt$ the source does the work

$$VI\,dt = (Ed)(A\,dD) = (Ad)\,E\,dD .$$

Division by the volume $Ad$ gives the work per unit volume,

$$dw = E\,dD .$$

This is positive when the source supplies energy and negative when the film returns it.

The displacement has a part that follows the field linearly and a part that switches:

$$D=\varepsilon E+P .$$

Here $\varepsilon$ is the linear permittivity, which includes the vacuum contribution, and $P$ is the switching polarization alone. The ideal square loop has flat branches, which means that the linear part $\varepsilon E$ is neglected against the jump $P_s$ of the polarization. Then $dD=dP$ and

$$dw=E\,dP .$$

The first variation restores the linear part.

### Charging

On the rising field there are three stretches. Below $E_F$ the polarization is constant at zero, so $dP=0$ and no work is done. At $E_F$ the polarization goes from $0$ to $P_s$ while the field stays at $E_F$. Above $E_F$ the polarization is constant at $P_s$, and again no work is done. The energy put in is therefore

$$W_{\rm in}=\int_0^{P_s}E_F\,dP=E_FP_s .$$

The field comes out of the integral because it is constant during the jump. The peak field does not appear: once the film has switched, raising the field further moves no charge in this model. If the peak stays below $E_F$, the film does not switch, and both the input and the return are zero.

### Discharging

On the falling field $P$ stays at $P_s$ down to $E_A$, then falls from $P_s$ to zero at the constant field $E_A$, and remains zero afterwards. The recoverable energy is the work returned, which is minus the work done by the source:

$$W_{\rm rec}=-\int_{P_s}^{0}E_A\,dP=-E_A(0-P_s)=E_AP_s .$$

The charge that flowed in at the higher field $E_F$ flows out at the lower field $E_A$. The amount of charge is the same, but each unit of it returns less energy.

### Loss and efficiency

The difference between input and return is

$$W_{\rm loss}=W_{\rm in}-W_{\rm rec}=(E_F-E_A)P_s .$$

In the plane of $E$ and $P$ this is the area of a rectangle of width $E_F-E_A$ and height $P_s$, which is the area enclosed by the lobe. The enclosed area is thus the loss. The recoverable energy is the rectangle between the polarization axis and the falling branch, of width $E_A$ and height $P_s$.

At the end of the lobe the film is back at zero field and zero polarization. If it is also back at its initial temperature, its internal energy is unchanged, and the missing electrical energy has left it as heat.

The efficiency is the returned fraction of the input:

$$\eta=\frac{W_{\rm rec}}{W_{\rm in}}=\frac{E_AP_s}{E_FP_s}=\frac{E_A}{E_F}.$$

The polarization cancels. It sets how much energy is handled, while the ratio of the two fields sets the fraction returned. This is the efficiency of the film itself. Losses in the charging circuit are not included, since the work was counted at the terminals of the film.

### Numbers

Since 1 m is 100 cm, the fields and the polarization are

$$E_F=30\ \text{MV/m}=0.30\ \text{MV/cm},\qquad E_A=20\ \text{MV/m}=0.20\ \text{MV/cm},$$

$$P_s=0.4\ \text{C/m}^2=\frac{0.4\times10^6\ \mu\text{C}}{10^4\ \text{cm}^2}=40\ \mu\text{C/cm}^2 .$$

The product of the units is

$$1\ \frac{\text{MV}}{\text{cm}}\times1\ \frac{\mu\text{C}}{\text{cm}^2}
=10^6\ \frac{\text V}{\text{cm}}\times10^{-6}\ \frac{\text C}{\text{cm}^2}
=1\ \frac{\text J}{\text{cm}^3}.$$

Hence

$$W_{\rm in}=0.30\times40=12\ \text{J/cm}^3,$$

$$W_{\rm rec}=0.20\times40=8\ \text{J/cm}^3\quad(=8\ \text{MJ/m}^3),$$

$$W_{\rm loss}=12-8=4\ \text{J/cm}^3,\qquad
\eta=\frac{0.20}{0.30}=66.7\,\% .$$

**The recoverable energy is 8 J/cm³ and the efficiency is two thirds.**

In a full bipolar cycle the negative lobe repeats the positive one. Both $E$ and $dP$ change sign, so $E\,dP$ does not. Input, return and loss all double, the loss becoming 8 J/cm³, and the efficiency stays the same.

### What the result means for a capacitor

Take a film 500 nm thick with a square electrode of side 100 µm. Its thickness is $5\times10^{-5}$ cm, its area $10^{-4}$ cm², and its volume $5\times10^{-9}$ cm³. The recoverable energy is

$$8\ \text{J/cm}^3\times5\times10^{-9}\ \text{cm}^3=40\ \text{nJ}.$$

The same number follows from the circuit. While the film switches back, its voltage is $E_Ad=0.20\ \text{MV/cm}\times5\times10^{-5}\ \text{cm}=10$ V. The released charge is $P_sA=40\ \mu\text{C/cm}^2\times10^{-4}\ \text{cm}^2=4$ nC. Their product is 40 nJ.

If the film discharges through a resistor, the energy delivered in a time $dt$ is $VI_R\,dt$ with $I_R=-A\,dD/dt$, which equals $-(Ad)E\,dD$. The sum over the whole discharge is the volume times $W_{\rm rec}$, whatever the resistance. This holds as long as the film follows its quasi-static falling branch. A discharge so fast that the polarization lags behind the field is outside the model.

### Comparison with a linear capacitor

For a linear capacitor that reaches the same end point, field $E_F$ and polarization $P_s$, the field during discharge is not constant. It falls in proportion to the charge, $E=E_FP/P_s$, and the returned energy is

$$W_{\rm lin}=\int_0^{P_s}\frac{E_F}{P_s}P\,dP=\frac{E_F}{P_s}\,\frac{P_s^2}{2}=\frac12E_FP_s=6\ \text{J/cm}^3 .$$

The factor $\tfrac12$ comes from the falling field, so it has no place in the square loop. At this common end point the antiferroelectric returns more energy if $E_AP_s>\tfrac12E_FP_s$, that is, if $E_A>E_F/2$. The present data meet this condition. The price is the loss: the linear capacitor returns all of its 6 J/cm³, while the antiferroelectric takes in 12 J/cm³ to return 8.

### Limits

If $E_A$ approaches $E_F$, the lobe closes, the loss vanishes and $\eta$ tends to 1. If $E_A$ approaches zero, the charge flows out at almost no voltage, and both $W_{\rm rec}$ and $\eta$ tend to zero. If $E_A$ is negative, the film is still polarized when the field reaches zero. The drop then lies outside the discharge, nothing is recovered from the switching charge, and the formula $E_AP_s$ no longer applies.

## Variation 1: a linear response is added

*The film also has a linear relative permittivity $\varepsilon_r=200$, the same in both states, and is driven to $E_p=0.35$ MV/cm. The jump of the polarization is still 40 µC/cm². Find the new recoverable energy and efficiency.*

Now $dD=dP+\varepsilon\,dE$ with $\varepsilon=\varepsilon_r\varepsilon_0$, where $\varepsilon_0$ is the vacuum permittivity. The extra work on the rising field is

$$u=\int_0^{E_p}\varepsilon E\,dE=\frac12\varepsilon_r\varepsilon_0E_p^2 .$$

The extra energy returned on the falling field is $-\int_{E_p}^{0}\varepsilon E\,dE$, which is again $u$. The jumps take place at constant field, so they add nothing to this part. For vacuum alone, $\tfrac12\varepsilon_0E_p^2=0.0054$ J/cm³, and multiplication by 200 gives $u=1.08$ J/cm³. Therefore

$$W_{\rm rec}'=8.00+1.08=9.08\ \text{J/cm}^3,\qquad
\eta'=\frac{8.00+1.08}{12.00+1.08}=69.4\,\% .$$

The loss is still 4 J/cm³. The efficiency rises because a lossless amount has been added to both input and return:

$$\frac{W_{\rm rec}+u}{W_{\rm in}+u}-\frac{W_{\rm rec}}{W_{\rm in}}
=\frac{u\,(W_{\rm in}-W_{\rm rec})}{W_{\rm in}(W_{\rm in}+u)}>0 .$$

The peak field now matters, since $u$ grows as $E_p^2$.

## Variation 2: the switching fields are spread

*The film consists of many regions. A region with shift $s$ switches forward at $E_F+s$ and backward at $E_A+s$. The shifts have a Gaussian distribution $g(s)$ with mean zero and standard deviation $\sigma=0.03$ MV/cm. The peak field is 0.35 MV/cm, and the linear response is neglected. Find the recoverable energy and efficiency.*

A region switches if $E_F+s\le E_p$, so the largest shift that takes part is $s_m=E_p-E_F=0.05$ MV/cm. The switched fraction is

$$f=\int_{-\infty}^{s_m}g(s)\,ds=0.952 ,$$

the value of the cumulative normal distribution at $s_m/\sigma=1.67$. Each switched region returns its share of the charge at the field $E_A+s$:

$$W_{\rm rec}=P_s\int_{-\infty}^{s_m}(E_A+s)\,g(s)\,ds .$$

Shifts so negative that $E_A+s<0$ lie more than six standard deviations from the mean and are negligible. For a Gaussian, $g'(s)=-(s/\sigma^2)g(s)$, so $s\,g=-\sigma^2g'$ and

$$\int_{-\infty}^{s_m}s\,g\,ds=-\sigma^2g(s_m)
=-\frac{\sigma}{\sqrt{2\pi}}\,e^{-s_m^2/2\sigma^2}=-0.0030\ \text{MV/cm}.$$

With this,

$$W_{\rm rec}=40\,(0.20\times0.952-0.0030)=7.50\ \text{J/cm}^3 .$$

The input has $E_F$ in place of $E_A$:

$$W_{\rm in}=40\,(0.30\times0.952-0.0030)=11.3\ \text{J/cm}^3,\qquad \eta=66.3\,\% .$$

The recoverable energy drops by 6 % relative to the ideal loop, mainly because 4.8 % of the film does not switch. The efficiency hardly moves. The regions left out are those with the highest fields, so the mean shift $\bar s$ of the others is slightly negative, and $(E_A+\bar s)/(E_F+\bar s)$ lies slightly below $E_A/E_F$. If the peak field is raised far enough, $f$ tends to 1 and $g(s_m)$ to zero, and the ideal values return. Within this model, a symmetric spread by itself costs no recoverable energy as long as every region switches fully and returns at a positive field; incomplete switching does.

## The model beside a real film

The data are of the order of magnitude found in thin films of lead zirconate, PbZrO₃. The material values in this paragraph and in the variations are rough and depend on how a film is made. Real films break the assumption of flat branches, and for the values of the first variation this raises the recoverable energy by about 14 % relative to 8 J/cm³. They may also keep some polarization at zero field. If 2 µC/cm² remains after the first lobe, the return is $0.20\times(40-2)=7.6$ J/cm³ for an input of 12 J/cm³, an efficiency of 63.3 %. Leakage is small here: $10^{-5}$ A/cm² at 0.35 MV/cm, held for a lobe of 0.5 ms, costs about 0.002 J/cm³. The loss of 4 J/cm³ would warm a thermally isolated film of heat capacity 2.7 J/(cm³ K) by $4/2.7=1.5$ K per lobe, so repeated cycling needs a path for the heat. The switching fields also depend on temperature, and the forward and backward fields need not shift by the same amount or in the same direction. In the ideal loop, with $P_s$ fixed and the peak above $E_F$, the recoverable energy depends on the backward field but not on the forward field: a shift of 0.002 MV/cm in $E_A$ would change $W_{\rm rec}$ by 1 %. With the spread of the second variation the forward field matters too, because a higher $E_F$ leaves more of the film unswitched at the same peak field. With a breakdown field of about 0.7 MV/cm, the peak of 0.35 MV/cm is half of it. The dependence of the switching fields on the speed of the drive is not estimated here.
